**Wurtzite piezoelectric constants from fixed-field and fixed-strain data**

From the stiffness C_E at fixed field, the piezoelectric tensor e and the permittivity eps_S at fixed strain, the program computes d = e s_E, eps_T = eps_S + e s_E eᵗ and C_D = C_E + eᵗ eps_S⁻¹ e, where s_E is the inverse of C_E. The coupling factor of a free bar along the polar axis is k33² = d33²/(s33_E eps33_T). The program builds a scalar enthalpy from full Cartesian tensors, differentiates it numerically, and solves for the response under the stated mechanical and electrical boundary conditions. It asserts that these responses agree with the matrix formulas and with the explicit wurtzite expressions. Random tensors averaged over the point group 6mm are asserted to have the assumed pattern of constants. Work cycles on a free bar and on a laterally clamped plate are asserted to reproduce k33² and kt². For the round model parameters used, the output shows d33 = 9.603 pC/N, eps33_T = 10.817 eps0, C33_D = 238.071 GPa and k33 = 0.3894, while the clamped plate has kt = 0.2755.

## Program and output

```python
"""Piezoelectric constants of a wurtzite crystal (6mm, polar axis 3).
Result under test, from C_E (fixed field), e and eps_S (fixed strain):
  d = e s_E,  s_E = inverse(C_E)
  eps_T = eps_S + e s_E e^t          (free stress)
  C_D = C_E + e^t inverse(eps_S) e   (fixed electric displacement D)
  k33^2 = d33^2 / (s33_E eps33_T) = 1 - s33_D / s33_E
T is stress, S strain (Voigt, engineering shear), E field.
Internal units: GPa, C/m^2, GV/m; then permittivity is in nF/m,
d in nC/N, compliance in 1/GPa and energy density in GJ/m^3.
The formulas are compared with responses obtained from a scalar
enthalpy of full Cartesian tensors under real boundary conditions.
"""
import numpy as np
from scipy.constants import epsilon_0

EPS0 = epsilon_0 * 1e9
VOIGT = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
ROW = [0, 1, 2, 1, 0, 0]
COL = [0, 1, 2, 2, 2, 1]


def wurtzite(c11, c12, c13, c33, c44, e31, e33, e15, p11, p33):
    """Voigt matrices with the pattern claimed for 6mm symmetry."""
    C = np.zeros((6, 6))
    C[:3, :3] = [[c11, c12, c13], [c12, c11, c13], [c13, c13, c33]]
    C[3, 3] = C[4, 4] = c44
    C[5, 5] = (c11 - c12) / 2
    e = np.zeros((3, 6))
    e[2, :3] = [e31, e31, e33]
    e[0, 4] = e[1, 3] = e15
    return C, e, np.diag([p11, p11, p33])


def full_tensors(C, e):
    C4 = C[VOIGT[:, :, None, None], VOIGT[None, None, :, :]]
    return C4, e[:, VOIGT]


# Symmetry pattern: average arbitrary tensors over the 12 operations.
rng = np.random.default_rng(7)
Cr = rng.normal(size=(6, 6))
Cr = Cr + Cr.T
er = rng.normal(size=(3, 6))
pr = rng.normal(size=(3, 3))
pr = pr + pr.T
C4r, e3r = full_tensors(Cr, er)
C4a, e3a, pa = np.zeros((3,) * 4), np.zeros((3,) * 3), np.zeros((3, 3))
for n in range(6):
    c, s = np.cos(n * np.pi / 3), np.sin(n * np.pi / 3)
    for mirror in (1, -1):
        R = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
        R = R @ np.diag([mirror, 1, 1])
        C4a += np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, C4r) / 12
        e3a += np.einsum('ai,bj,ck,ijk->abc', R, R, R, e3r) / 12
        pa += R @ pr @ R.T / 12
Ca, ea = C4a[ROW, COL][:, ROW, COL], e3a[:, ROW, COL]
pattern = wurtzite(Ca[0, 0], Ca[0, 1], Ca[0, 2], Ca[2, 2], Ca[3, 3],
                   ea[2, 0], ea[2, 2], ea[0, 4], pa[0, 0], pa[2, 2])
for averaged, claimed in zip((Ca, ea, pa), pattern):
    assert np.allclose(averaged, claimed, atol=1e-12)

# Model parameters.
c11, c12, c13, c33, c44 = 200.0, 120.0, 100.0, 220.0, 40.0
e31, e33, e15 = -0.5, 1.2, -0.4
p11, p33 = 8 * EPS0, 9 * EPS0
C_E, e, eps_S = wurtzite(c11, c12, c13, c33, c44, e31, e33, e15, p11, p33)
C4, e3 = full_tensors(C_E, e)
assert np.linalg.eigvalsh(C_E).min() > 0
assert np.linalg.eigvalsh(eps_S).min() > 0


def enthalpy(x):
    """Scalar enthalpy density; x = six Voigt strains, three fields."""
    a, b, c, yz, xz, xy = x[:6]
    strain = np.array([[a, xy / 2, xz / 2],
                       [xy / 2, b, yz / 2],
                       [xz / 2, yz / 2, c]])
    field = x[6:]
    return (0.5 * np.einsum('ij,ijkl,kl', strain, C4, strain)
            - np.einsum('i,ijk,jk', field, e3, strain)
            - 0.5 * field @ eps_S @ field)


def conjugates(x):
    """(T, D) by central differences; any step is exact for a quadratic."""
    g = np.array([(enthalpy(x + u) - enthalpy(x - u)) / 2
                  for u in np.eye(9)])
    g[6:] *= -1
    return g


RESPONSE = np.array([conjugates(u) for u in np.eye(9)]).T
# The two linear laws must follow from the scalar enthalpy.
assert np.allclose(RESPONSE, np.block([[C_E, -e.T], [e, eps_S]]),
                   atol=1e-11)


def state(fix_x, values):
    """Impose strain/field where fix_x is True, stress/D elsewhere."""
    A = np.where(np.array(fix_x)[:, None], np.eye(9), RESPONSE)
    x = np.linalg.solve(A, values)
    return x, RESPONSE @ x


stress_and_field = [False] * 6 + [True] * 3
strain_and_D = [True] * 6 + [False] * 3
unit = np.eye(9)
d_direct = np.array([state(stress_and_field, unit[i])[1][6:]
                     for i in range(6)]).T
d_converse = np.array([state(stress_and_field, unit[6 + i])[0][:6]
                       for i in range(3)])
eps_T_measured = np.array([state(stress_and_field, unit[6 + i])[1][6:]
                           for i in range(3)]).T
C_D_measured = np.array([state(strain_and_D, unit[i])[1][:6]
                         for i in range(6)]).T

# Matrix formulas against the measured responses.
s_E = np.linalg.inv(C_E)
d = e @ s_E
eps_T = eps_S + e @ s_E @ e.T
C_D = C_E + e.T @ np.linalg.inv(eps_S) @ e
s_D = np.linalg.inv(C_D)
assert np.allclose(d, d_direct, rtol=1e-9, atol=1e-12)
assert np.allclose(d, d_converse, rtol=1e-9, atol=1e-12)
assert np.allclose(eps_T, eps_T_measured, rtol=1e-9, atol=1e-12)
assert np.allclose(C_D, C_D_measured, rtol=1e-9, atol=1e-9)
assert np.allclose(s_D, s_E - d.T @ np.linalg.inv(eps_T) @ d,
                   rtol=1e-9, atol=1e-12)
assert np.linalg.eigvalsh(C_D - C_E).min() > -1e-10
assert np.linalg.eigvalsh(eps_T - eps_S).min() > 0

# Explicit wurtzite formulas against the measured responses.
delta = c33 * (c11 + c12) - 2 * c13**2
s33, s13 = (c11 + c12) / delta, -c13 / delta
d33 = ((c11 + c12) * e33 - 2 * c13 * e31) / delta
d31 = (c33 * e31 - c13 * e33) / delta
d15 = e15 / c44
p33_T = p33 + 2 * e31 * d31 + e33 * d33
p11_T = p11 + e15**2 / c44
assert np.allclose([s33, s13], [s_E[2, 2], s_E[0, 2]], rtol=1e-10)
d_explicit = np.zeros((3, 6))
d_explicit[2, :3] = [d31, d31, d33]
d_explicit[0, 4] = d_explicit[1, 3] = d15
assert np.allclose(d_explicit, d_direct, rtol=1e-9, atol=1e-12)
assert np.allclose(np.diag([p11_T, p11_T, p33_T]), eps_T_measured,
                   rtol=1e-9, atol=1e-12)
C_D_explicit = wurtzite(c11 + e31**2 / p33, c12 + e31**2 / p33,
                        c13 + e31 * e33 / p33, c33 + e33**2 / p33,
                        c44 + e15**2 / p11, 0, 0, 0, 1, 1)[0]
assert np.allclose(C_D_explicit, C_D_measured, rtol=1e-9, atol=1e-9)


def work_cycle(clamped_sides, T3):
    """Load shorted, unload open, discharge at zero axial stress."""
    mech = [clamped_sides, clamped_sides, False, False, False, False]
    load = np.zeros(9)
    load[2] = T3
    x1, y1 = state(mech + [True, True, True], load)
    hold = np.zeros(9)
    hold[8] = y1[8]
    x2, y2 = state(mech + [True, True, False], hold)
    work_in = 0.5 * T3 * x1[2]
    work_back = 0.5 * T3 * (x1[2] - x2[2])
    electrical = 0.5 * x2[8] * y2[8]
    assert np.isclose(work_in - work_back, electrical, rtol=1e-8)
    return work_in, work_back, electrical, y1[8], x2[8]


T3 = -0.01
bar = work_cycle(False, T3)
plate = work_cycle(True, T3)
k33_sq = d33**2 / (s33 * p33_T)
kt_sq = e33**2 / (C_D[2, 2] * p33)
assert np.isclose(k33_sq, bar[2] / bar[0], rtol=1e-8)
assert np.isclose(1 - s_D[2, 2] / s_E[2, 2], bar[2] / bar[0], rtol=1e-8)
assert np.isclose(kt_sq, plate[2] / plate[0], rtol=1e-8)
assert 0 < kt_sq < k33_sq < 1

# With the sides clamped, the charge per axial stress is e33/C33_E.
side_load = np.zeros(9)
side_load[2] = 1.0
clamped = state([True, True] + [False] * 4 + [True] * 3, side_load)
assert np.isclose(clamped[1][8], e33 / c33, rtol=1e-9)


def show(label, value, unit_name, digits=3):
    print(f"{label} = {value:.{digits}f} {unit_name}".rstrip())


for name, value in zip(("C11", "C12", "C13", "C33", "C44", "C66"),
                       (c11, c12, c13, c33, c44, C_E[5, 5])):
    show(name + " fixed E", value, "GPa", 1)
for name, value in zip(("e31", "e33", "e15"), (e31, e33, e15)):
    show(name, value, "C/m^2", 2)
show("eps11 fixed strain", p11 / EPS0, "eps0")
show("eps33 fixed strain", p33 / EPS0, "eps0")
show("eps0", EPS0 * 1e3, "pF/m", 4)
show("eps11 fixed strain", p11 * 1e3, "pF/m")
show("eps33 fixed strain", p33 * 1e3, "pF/m")
show("Delta", delta, "GPa^2", 1)
show("s33 fixed E", s33 * 1e3, "1/TPa", 4)
show("s13 fixed E", s13 * 1e3, "1/TPa", 4)
show("d33", d33 * 1e3, "pC/N")
show("d33 part s33*e33", s33 * e33 * 1e3, "pC/N")
show("d33 part 2*s13*e31", 2 * s13 * e31 * 1e3, "pC/N")
show("d31", d31 * 1e3, "pC/N")
show("d15", d15 * 1e3, "pC/N")
show("clamped-side ratio e33/C33", e33 / c33 * 1e3, "pC/N")
show("eps33 rise, 2*e31*d31", 2 * e31 * d31 * 1e3, "pF/m")
show("eps33 rise, e33*d33", e33 * d33 * 1e3, "pF/m")
show("eps11 rise, e15^2/C44", e15**2 / c44 * 1e3, "pF/m")
show("eps33 free stress", p33_T * 1e3, "pF/m")
show("eps11 free stress", p11_T * 1e3, "pF/m")
show("eps33 free stress", p33_T / EPS0, "eps0")
show("eps11 free stress", p11_T / EPS0, "eps0")
for name, i, j in (("11", 0, 0), ("12", 0, 1), ("13", 0, 2),
                   ("33", 2, 2), ("44", 3, 3), ("66", 5, 5)):
    show(f"C{name} fixed D", C_D[i, j], "GPa")
    if name != "66":
        show(f"C{name} change", C_D[i, j] - C_E[i, j], "GPa")
show("s33 fixed D", s_D[2, 2] * 1e3, "1/TPa", 4)
show("k33^2", k33_sq, "(dimensionless)", 5)
show("k33", np.sqrt(k33_sq), "(dimensionless)", 4)
show("kt^2", kt_sq, "(dimensionless)", 5)
show("kt", np.sqrt(kt_sq), "(dimensionless)", 4)
show("cycle stress T3", T3 * 1e3, "MPa", 1)
show("cycle charge D3", bar[3] * 1e6, "uC/m^2", 2)
show("cycle field E3 after unloading", bar[4] * 1e3, "MV/m", 4)
show("cycle work in", bar[0] * 1e9, "J/m^3", 2)
show("cycle work returned", bar[1] * 1e9, "J/m^3", 2)
show("cycle electrical work", bar[2] * 1e9, "J/m^3", 2)
print("done: every assertion held")
```

Output:

```
C11 fixed E = 200.0 GPa
C12 fixed E = 120.0 GPa
C13 fixed E = 100.0 GPa
C33 fixed E = 220.0 GPa
C44 fixed E = 40.0 GPa
C66 fixed E = 40.0 GPa
e31 = -0.50 C/m^2
e33 = 1.20 C/m^2
e15 = -0.40 C/m^2
eps11 fixed strain = 8.000 eps0
eps33 fixed strain = 9.000 eps0
eps0 = 8.8542 pF/m
eps11 fixed strain = 70.834 pF/m
eps33 fixed strain = 79.688 pF/m
Delta = 50400.0 GPa^2
s33 fixed E = 6.3492 1/TPa
s13 fixed E = -1.9841 1/TPa
d33 = 9.603 pC/N
d33 part s33*e33 = 7.619 pC/N
d33 part 2*s13*e31 = 1.984 pC/N
d31 = -4.563 pC/N
d15 = -10.000 pC/N
clamped-side ratio e33/C33 = 5.455 pC/N
eps33 rise, 2*e31*d31 = 4.563 pF/m
eps33 rise, e33*d33 = 11.524 pF/m
eps11 rise, e15^2/C44 = 4.000 pF/m
eps33 free stress = 95.775 pF/m
eps11 free stress = 74.834 pF/m
eps33 free stress = 10.817 eps0
eps11 free stress = 8.452 eps0
C11 fixed D = 203.137 GPa
C11 change = 3.137 GPa
C12 fixed D = 123.137 GPa
C12 change = 3.137 GPa
C13 fixed D = 92.471 GPa
C13 change = -7.529 GPa
C33 fixed D = 238.071 GPa
C33 change = 18.071 GPa
C44 fixed D = 42.259 GPa
C44 change = 2.259 GPa
C66 fixed D = 40.000 GPa
s33 fixed D = 5.3863 1/TPa
k33^2 = 0.15166 (dimensionless)
k33 = 0.3894 (dimensionless)
kt^2 = 0.07590 (dimensionless)
kt = 0.2755 (dimensionless)
cycle stress T3 = -10.0 MPa
cycle charge D3 = -96.03 uC/m^2
cycle field E3 after unloading = -1.0027 MV/m
cycle work in = 317.46 J/m^3
cycle work returned = 269.32 J/m^3
cycle electrical work = 48.14 J/m^3
done: every assertion held
```
